# Harmonic-mean current and h/e flux period in a filling-1/3 Mach-Zehnder interferometer: a program that tests the result

```python
# Result under test: a filling-1/3 Mach-Zehnder interferometer at T = 0, with weak
# sequential tunnelling and a drain inside the loop, carries
#   I = (e/3) * harmonic mean of p_0, p_1, p_2,
#   p_n = a + b cos(theta + 2 pi n/3),  theta = 2 pi Phi/(3 Phi0) + delta,
# so that I = (e/3)[a(4a^2-3b^2) + b^3 cos(3 theta)]/(4a^2-b^2), period Phi0 = h/e.
# a = r1 + r2 (local tunnelling rates), b = 2 sqrt(r1 r2) C, C = coherence factor
# of unequal arms, n = number of absorbed quasiparticles modulo 3.
# Dimensionless tests use hbar = k_B = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, jv, loggamma

nu = 1.0 / 3.0


def coherence(x, filling=nu):
    """Arm-mismatch factor, x = omega * |difference of transit times| / 2 > 0."""
    mu = filling - 0.5
    return gamma(filling + 0.5) * (2.0 / x) ** mu * jv(mu, x)


def rates_formula(a, b, theta):
    return a + b * np.cos(theta + 2 * np.pi * np.arange(3) / 3)


def current_formula(a, b, theta):
    """Current in units of e times the rate unit."""
    top = a * (4 * a**2 - 3 * b**2) + b**3 * np.cos(3 * theta)
    return top / (3 * (4 * a**2 - b**2))


def visibility(a, b):
    return abs(b) ** 3 / (a * (4 * a**2 - 3 * b**2))


def master_current(p, q=0.0):
    """Stationary probabilities and current/e; q = backward/forward ratio."""
    gen = np.zeros((3, 3))
    for n in range(3):
        m = (n + 1) % 3
        gen[m, n] += p[n]
        gen[n, n] -= p[n]
        gen[n, m] += q * p[n]
        gen[m, m] -= q * p[n]
    system = np.vstack([gen, np.ones(3)])
    prob = np.linalg.lstsq(system, np.array([0, 0, 0, 1.0]), rcond=None)[0]
    flow = sum(p[n] * (prob[n] - q * prob[(n + 1) % 3]) for n in range(3))
    return prob, flow / 3


# --- Exchange phase of the bare tunnelling operators, from boson modes ---
modes = np.arange(1, 200001)


def field_commutator(distance):
    """[phi(x), phi(y)] on a ring of length 2 pi, distance = x - y."""
    series = np.sum(np.sin(modes * distance) / modes * np.exp(-1e-4 * modes))
    return 2j * nu * (series + distance / 2)


vertex_phase = np.exp(-(field_commutator(-0.7) + field_commutator(-1.1)))
shift = np.roll(np.eye(3), 1, axis=0)
clock = np.diag(np.exp(2j * np.pi * np.arange(3) / 3))
klein = [shift, shift @ clock]
assert np.allclose(vertex_phase * klein[0] @ klein[1],
                   klein[1] @ klein[0], atol=2e-3)

# --- Zero-temperature rate integrals in the time domain ---
tau = 0.3


def time_integral(omega, half_delay):
    def corr(t):
        return ((tau + 1j * (t + half_delay)) ** (-nu)
                * (tau + 1j * (t - half_delay)) ** (-nu))
    w = abs(omega)
    even = quad(lambda t: corr(t).real, 0, np.inf, weight='cos', wvar=w,
                limlst=200, limit=200)[0]
    odd = quad(lambda t: corr(t).imag, 0, np.inf, weight='sin', wvar=w,
               limlst=200, limit=200)[0]
    return 2 * (even - np.sign(omega) * odd)


def local_formula(omega):
    return (2 * np.pi * omega ** (2 * nu - 1) * np.exp(-omega * tau)
            / gamma(2 * nu))


err_rate = 0.0
for omega in (0.8, 1.3):
    local = time_integral(omega, 0.0)
    cross = time_integral(omega, 1.5)
    err_rate = max(err_rate, abs(local / local_formula(omega) - 1),
                   abs(cross / local - coherence(1.5 * omega)))
    assert abs(time_integral(-omega, 0.0)) < 1e-5
    assert abs(time_integral(-omega, 1.5)) < 1e-5
assert err_rate < 1e-5

# Free electrons: energy average over the bias window at filling one
free = quad(lambda energy: np.cos((energy - 0.5) * 3.0), 0, 1)[0]
assert abs(free - coherence(1.5, 1.0)) < 1e-10

# --- Rates from Klein matrices and time integrals; current from master equation ---
# Two arm mismatches: strong interference (0.5) and weak interference (1.5)
amp1, amp2, omega_test, q_test = 1.0, 0.7, 1.3, 0.3
a_test = (amp1**2 + amp2**2) * local_formula(omega_test)
local = time_integral(omega_test, 0.0)
points = 96
flux = 3 * np.arange(points) / points
err_current = 0.0
for half_delay in (0.5, 1.5):
    cross = time_integral(omega_test, half_delay)
    b_test = (2 * amp1 * amp2 * local_formula(omega_test)
              * coherence(half_delay * omega_test))
    scan, rate_scan, mean_scan = [], [], []
    for f in flux:
        theta = 2 * np.pi * f / 3 + 0.4
        amps = [amp1, amp2 * np.exp(1j * theta)]
        rate_matrix = np.zeros((3, 3), complex)
        for j in range(2):
            for k in range(2):
                weight = local if j == k else cross
                rate_matrix += (np.conj(amps[j]) * amps[k] * weight
                                * klein[j].conj().T @ klein[k])
        assert np.allclose(rate_matrix, np.diag(np.diag(rate_matrix)),
                           atol=1e-10)
        p = np.diag(rate_matrix).real
        assert np.allclose(p, rates_formula(a_test, b_test, theta), rtol=1e-4)
        flow = master_current(p)[1]
        assert abs(flow * np.sum(1 / p) - 1) < 1e-10
        assert abs(master_current(p, q_test)[1] * np.sum(1 / p)
                   - (1 - q_test)) < 1e-10
        predicted = current_formula(a_test, b_test, theta)
        err_current = max(err_current, abs(flow / predicted - 1))
        scan.append(flow)
        rate_scan.append(p[0])
        mean_scan.append(np.mean(p))

    # Harmonic m of this transform has flux period 3 Phi0 / m
    spectrum = np.abs(np.fft.rfft(scan)) / points
    rate_spectrum = np.abs(np.fft.rfft(rate_scan)) / points
    others = np.delete(spectrum, [0, 3])
    assert np.max(others) < 1e-9 * spectrum[0]
    third = abs(b_test) ** 3 / (6 * (4 * a_test**2 - b_test**2))
    assert abs(spectrum[3] / third - 1) < 1e-3
    assert abs(rate_spectrum[1] / (abs(b_test) / 2) - 1) < 1e-3
    if half_delay == 0.5:
        assert spectrum[3] > 1e-3 * spectrum[0]
        assert rate_spectrum[1] > 0.1 * rate_spectrum[0]
    assert np.ptp(mean_scan) < 1e-9 * np.mean(mean_scan)
    vis_scan = (max(scan) - min(scan)) / (max(scan) + min(scan))
    # the 96-point scan can miss the exact extrema slightly
    assert abs(vis_scan / visibility(a_test, b_test) - 1) < 0.01
assert err_current < 1e-4


# --- Thermal rates ---
def edge_spectrum(energy, temp):
    log_g = loggamma(nu / 2 + 1j * energy / (2 * np.pi * temp))
    return ((2 * np.pi * temp) ** (nu - 1) / gamma(nu)
            * np.exp(energy / (2 * temp) + 2 * log_g.real))


def thermal_integral(omega, temp, delay):
    grid = np.linspace(min(0, omega) - 40 * temp,
                       max(0, omega) + 40 * temp, 20001)
    values = (edge_spectrum(grid, temp) * edge_spectrum(omega - grid, temp)
              * np.cos((grid - omega / 2) * delay))
    return np.sum(values) * (grid[1] - grid[0]) / (2 * np.pi)


t_grid = np.linspace(-60, 60, 120001)
temp_test, half = 0.5, 0.6


def thermal_corr(t):
    return (np.pi * temp_test
            / np.sin(np.pi * temp_test * (tau + 1j * t))) ** nu


for omega in (1.3, -1.3):
    direct = np.sum(np.exp(1j * omega * t_grid) * thermal_corr(t_grid + half)
                    * thermal_corr(t_grid - half)) * (t_grid[1] - t_grid[0])
    spectral = thermal_integral(omega, temp_test, 2 * half)
    assert abs(direct * np.exp(omega * tau) / spectral - 1) < 1e-6
balance = (thermal_integral(-1.3, temp_test, 2 * half)
           / thermal_integral(1.3, temp_test, 2 * half))
assert abs(balance / np.exp(-1.3 / temp_test) - 1) < 1e-8

# --- Worked example: rough GaAs-like values and chosen local rates ---
# The area only converts the flux period to a field period. Arms of 3 and 4 um
# enclose at most 3.9 um^2, so a real loop with these arms has a field period of
# at least 1.06 mT; the 10 um^2 used here is an illustrative value for larger loops.
# No current, rate or visibility depends on it.
e, h, hbar, kB = const.e, const.h, const.hbar, const.k
field, bias, temperature = 13.0, 60e-6, 0.020
arm1, arm2, velocity, area = 3e-6, 4e-6, 1e5, 10e-12
r1, r2, gap_kelvin = 1.0e8, 0.25e8, 3.0
energy = e * bias / 3
omega = energy / hbar
delay = (arm2 - arm1) / velocity
x = omega * delay / 2
C = coherence(x)
a, b = r1 + r2, 2 * np.sqrt(r1 * r2) * C
cutoff = hbar / (kB * gap_kelvin)


def amplitude(rate):
    unit_rate = (2 * np.pi * cutoff ** (2 * nu) * omega ** (2 * nu - 1)
                 * np.exp(-omega * cutoff) / gamma(2 * nu))
    return hbar * np.sqrt(rate / unit_rate) / e * 1e6


print("INPUTS (rough typical values; local rates chosen)")
print(f"magnetic field = {field:.1f} T")
print(f"electron density = {nu * field * e / h * 1e-4:.3e} cm^-2")
print(f"bias = {bias * 1e6:.1f} uV")
print(f"arm lengths = {arm1 * 1e6:.1f} and {arm2 * 1e6:.1f} um")
print(f"edge velocity = {velocity:.1e} m/s")
print(f"illustrative area (more than these arms can enclose) = {area * 1e12:.1f} um^2")
print(f"local rates r1, r2 = {r1:.3e}, {r2:.3e} 1/s")
print("RATES")
print(f"energy per quasiparticle e*V = {energy / e * 1e6:.2f} ueV")
print(f"omega = {omega:.4e} 1/s")
print(f"transit-time difference = {delay * 1e12:.2f} ps")
print(f"x = {x:.4f}, coherence factor C = {C:.5f}")
print(f"a = {a:.4e} 1/s, b = {b:.4e} 1/s")
print(f"cutoff time from gap = {cutoff * 1e12:.3f} ps")
print(f"tunnel amplitudes = {amplitude(r1):.3f}, {amplitude(r2):.3f} ueV")
currents = []
for label, f in (("0", 0.0), ("Phi0/2", 0.5)):
    p = rates_formula(a, b, 2 * np.pi * f / 3)
    prob, flow = master_current(p / a)
    flow *= a
    assert abs(flow / current_formula(a, b, 2 * np.pi * f / 3) - 1) < 1e-9
    currents.append(e * flow * 1e12)
    print(f"FLUX {label}")
    print("p0, p1, p2 = " + ", ".join(f"{v:.4e}" for v in p) + " 1/s")
    print("probabilities = " + ", ".join(f"{v:.4f}" for v in prob))
    print(f"harmonic mean rate = {3 * flow:.4e} 1/s")
    print(f"current = {currents[-1]:.4f} pA")
print("INTERFERENCE")
print(f"arithmetic-mean current = {e * a / 3 * 1e12:.4f} pA")
print(f"visibility = {visibility(a, b):.4f}")
print(f"flux period h/e = {h / e:.5e} Wb")
print(f"field period for the illustrative area, not for these arms = {h / e / area * 1e3:.4f} mT")

print("NEGLECTED EFFECTS")
temp = kB * temperature / energy
q = np.exp(-1 / temp)
zero_local = 2 * np.pi / gamma(2 * nu)
local_ratio = thermal_integral(1.0, temp, 0.0) / zero_local
cross_ratio = thermal_integral(1.0, temp, omega * delay) / zero_local
a_hot = a * local_ratio
b_hot = 2 * np.sqrt(r1 * r2) * cross_ratio
hot = []
for f in (0.0, 0.5):
    p = rates_formula(a_hot, b_hot, 2 * np.pi * f / 3)
    hot.append(e * (1 - q) / np.sum(1 / p) * 1e12)
print(f"temperature = {temperature * 1e3:.1f} mK, kT/(e*V) = {temp:.4f}")
print(f"backward/forward ratio q = {q:.3e}")
print(f"thermal/zero-T local rate = {local_ratio:.5f}")
print(f"thermal currents at 0, Phi0/2 = {hot[0]:.4f}, {hot[1]:.4f} pA")
print(f"thermal visibility = {(hot[0] - hot[1]) / (hot[0] + hot[1]):.4f}")
slow_C = coherence(10 * x)
slow_b = 2 * np.sqrt(r1 * r2) * slow_C
print(f"tenfold slower edge: zero-T C = {slow_C:.4f}")
print(f"tenfold slower edge: zero-T visibility = {visibility(a, slow_b):.4f}")
longest = max(arm1, arm2) / velocity
slow_product = (a + abs(slow_b)) * 10 * longest
print(f"largest rate x longest transit = {(a + b) * longest:.4f}")
print(f"same product, tenfold slower edge = {slow_product:.4f}")
print(f"largest rate / omega = {(a + b) / omega:.4f}")
second_order = a**2 / (omega * (a - b))
print(f"second-order estimate a^2/(omega p_min) = {second_order:.4f}")
print(f"rough bulk gap = {gap_kelvin:.1f} K")
print(f"e*V / gap = {energy / (kB * gap_kelvin):.4f}")
full = e**2 * bias / (3 * h) * 1e12
print(f"full edge current = {full:.2f} pA")
print(f"current at Phi=0 / full edge current = {currents[0] / full:.5f}")
print("TEST ERRORS")
print(f"rate integrals, largest error = {err_rate:.1e}")
print(f"current formula, largest relative error = {err_current:.1e}")
print("PASS")
```

Output:

```
INPUTS (rough typical values; local rates chosen)
magnetic field = 13.0 T
electron density = 1.048e+11 cm^-2
bias = 60.0 uV
arm lengths = 3.0 and 4.0 um
edge velocity = 1.0e+05 m/s
illustrative area (more than these arms can enclose) = 10.0 um^2
local rates r1, r2 = 1.000e+08, 2.500e+07 1/s
RATES
energy per quasiparticle e*V = 20.00 ueV
omega = 3.0385e+10 1/s
transit-time difference = 10.00 ps
x = 0.1519, coherence factor C = 0.99309
a = 1.2500e+08 1/s, b = 9.9309e+07 1/s
cutoff time from gap = 2.546 ps
tunnel amplitudes = 1.299, 0.650 ueV
FLUX 0
p0, p1, p2 = 2.2431e+08, 7.5346e+07, 7.5346e+07 1/s
probabilities = 0.1438, 0.4281, 0.4281
harmonic mean rate = 9.6767e+07 1/s
current = 5.1679 pA
FLUX Phi0/2
p0, p1, p2 = 1.7465e+08, 2.5691e+07, 1.7465e+08 1/s
probabilities = 0.1137, 0.7727, 0.1137
harmonic mean rate = 5.9554e+07 1/s
current = 3.1805 pA
INTERFERENCE
arithmetic-mean current = 6.6757 pA
visibility = 0.2381
flux period h/e = 4.13567e-15 Wb
field period for the illustrative area, not for these arms = 0.4136 mT
NEGLECTED EFFECTS
temperature = 20.0 mK, kT/(e*V) = 0.0862
backward/forward ratio q = 9.125e-06
thermal/zero-T local rate = 1.00384
thermal currents at 0, Phi0/2 = 5.1883, 3.1948 pA
thermal visibility = 0.2378
tenfold slower edge: zero-T C = 0.4094
tenfold slower edge: zero-T visibility = 0.0096
largest rate x longest transit = 0.0090
same product, tenfold slower edge = 0.0664
largest rate / omega = 0.0074
second-order estimate a^2/(omega p_min) = 0.0200
rough bulk gap = 3.0 K
e*V / gap = 0.0774
full edge current = 774.81 pA
current at Phi=0 / full edge current = 0.00667
TEST ERRORS
rate integrals, largest error = 4.4e-11
current formula, largest relative error = 5.7e-11
PASS
```
